# Bethe's rule for hydrogen from the harmonics of the Kepler orbit: test program

```python
# Bethe's rule in hydrogen (spinless, fixed nucleus, dipole, Hartree atomic units).
# Result under test: R(nl,n'l') = int u_nl r u_n'l' dr (u>0 near r=0) is approximated by a
# Fourier coefficient of Kepler motion x+iy = sum_k c_k exp(ikwt),
#   c_{+-k} = (a/2k)[(1+-eta)J_{k-1}(ke) - (1-+eta)J_{k+1}(ke)],  eta = sqrt(1-e^2),
# co-rotating c_k if n and l change in the same direction, counter-rotating c_{-k} otherwise,
# on the orbit L = max(l,l'), nc^3 = 2 n^2 n'^2/(n+n'), a = nc^2, eta = L/nc; c_k > |c_{-k}|.
# A = (4/3) alpha^3 w^3 g R^2, f = (2/3) dE g R^2, g = max(l,l')/(2l+1).
from fractions import Fraction as Fr
from functools import lru_cache
from math import comb, factorial, sqrt, pi, log
import numpy as np
import mpmath as mp
import sympy as sp
from sympy.physics.wigner import gaunt
from scipy.special import jv, jvp, eval_genlaguerre, gammaln, roots_laguerre
from scipy.integrate import solve_ivp
from scipy.constants import alpha, physical_constants

t_au = physical_constants['atomic unit of time'][0]
SP = 'spdfg'
print(f"alpha = {alpha:.9e}; atomic unit of time = {t_au:.6e} s")


def poly(n, l):
    return [Fr((-1)**j*comb(n+l, n-l-1-j), factorial(j))*Fr(2, n)**(l+j) for j in range(n-l)]


def norm2(n, l):
    return Fr(8, n**3)*Fr(factorial(n-l-1), 2*n*factorial(n+l))


@lru_cache(None)
def R(n, l, m, lp):  # exact rational radial dipole integral
    inv = Fr(n*m, n+m)
    pa, pb = poly(n, l), poly(m, lp)
    prod = [Fr(0)]*(len(pa)+len(pb)-1)
    for i, u in enumerate(pa):
        for j, v in enumerate(pb):
            prod[i+j] += u*v
    tot = sum(cf*factorial(l+lp+3+q)*inv**(l+lp+4+q) for q, cf in enumerate(prod))
    val = sqrt(float(norm2(n, l)*norm2(m, lp)*tot*tot))
    return val if tot > 0 else -val


def c(k, e):  # Kepler coefficient for a = 1
    if k == 0:
        return -1.5*e
    eta = sqrt(1-e*e)*(1 if k > 0 else -1)
    q = abs(k)
    return ((1+eta)*jv(q-1, q*e)-(1-eta)*jv(q+1, q*e))/(2*q)


def orbit(n, l, m, lp):
    nc = (2*n*n*m*m/(n+m))**(1/3)
    L = max(l, lp)
    return nc, L, sqrt(1-(L/nc)**2)


def Rcl(n, l, m, lp):
    nc, L, e = orbit(n, l, m, lp)
    return nc*nc*c((m-n)*(lp-l), e)


def E(n):
    return -0.5/n**2


def g(l, lp):
    return max(l, lp)/(2*l+1)


def A(n, l, m, lp):
    return 4/3*alpha**3*(E(n)-E(m))**3*g(l, lp)*R(n, l, m, lp)**2


def f(n, l, m, lp):
    return 2/3*(E(m)-E(n))*g(l, lp)*R(n, l, m, lp)**2


# angular weight from Gaunt integrals
for l in (1, 2, 3):
    for lp in (l-1, l+1):
        for m in range(-l, l+1):
            s = sum(gaunt(lp, 1, l, -(m+q), q, m)**2 for q in (-1, 0, 1) if abs(m+q) <= lp)
            assert abs(float(sp.N(4*sp.pi/3*s))-g(l, lp)) < 1e-12
# polarization and direction sum equals 8 pi/3 |d|^2
d = np.array([0.3+0.2j, -0.7j, 0.5])
ct, wt = np.polynomial.legendre.leggauss(8)
acc = 0.0
for cc, ww in zip(ct, wt):
    ss = sqrt(1-cc*cc)
    for ph in np.arange(12)*2*pi/12:
        e1 = np.array([cc*np.cos(ph), cc*np.sin(ph), -ss])
        e2 = np.array([-np.sin(ph), np.cos(ph), 0.0])
        acc += ww*2*pi/12*(abs(e1@d)**2+abs(e2@d)**2)
assert abs(acc-8*pi/3*np.vdot(d, d).real) < 1e-12

# Fourier coefficients from Newton's equations (a = w = 1)
e0, M = 0.7, 512
def newton(t, y):
    r3 = (y[0]**2+y[1]**2)**1.5
    return [y[2], y[3], -y[0]/r3, -y[1]/r3]
sol = solve_ivp(newton, [0, 2*pi], [1-e0, 0, 0, sqrt((1+e0)/(1-e0))], method='DOP853',
                t_eval=np.arange(M)*2*pi/M, rtol=1e-12, atol=1e-13)
F = np.fft.fft(sol.y[0]+1j*sol.y[1])/M
for k in range(-12, 13):
    assert abs(F[k]-c(k, e0)) < 1e-7
    if k > 0:
        diff = abs(F[k])**2-abs(F[-k])**2
        assert abs(diff-4*sqrt(1-e0**2)/e0*jv(k, k*e0)*jvp(k, k*e0)/k**2) < 1e-7
print(f"model orbit e = {e0}, eta = {sqrt(1-e0**2):.5f}, c_0 = {c(0, e0):.4f} a")
for k in (1, 2, 3):
    print(f" k={k}: c_k = {c(k, e0):.5f} a, c_-k = {c(-k, e0):.5f} a, ratio^2 = {(c(k, e0)/c(-k, e0))**2:.1f}")
Lsum = sum(k*(c(k, e0)**2-c(-k, e0)**2) for k in range(1, 250))
assert abs(Lsum-sqrt(1-e0**2)) < 1e-10
print(f" sum k(c_k^2 - c_-k^2) = {Lsum:.5f} a^2")

# positivity and limits
for k in range(1, 31):
    for e in np.linspace(0.02, 0.999, 50):
        assert jv(k, k*e) > 0 and jvp(k, k*e) > 0 and c(k, e) > abs(c(-k, e))
for k in range(1, 6):
    assert abs(c(-k, .01)/c(k, .01)/(1e-4/(4*(k+1)))-1) < 1e-3   # next order ~ e^2
assert abs(c(-400, .6)/c(400, .6)/(.36/(4*400*.8**3))-1) < 1e-2  # next order ~ 2.3/k
slope = 2*jv(1, 1.)/jvp(1, 1.)
lq = log(R(40, 0, 41, 1)/R(40, 1, 41, 0))
lc = slope/orbit(40, 0, 41, 1)[0]
assert abs(lq/lc-1) < 0.02
print(f"2J1(1)/J1'(1) = {slope:.4f}; ln[R(40s,41p)/R(40p,41s)] = {lq:.5f}, small-eta law {lc:.5f}")

# derivatives of the radial action against time and true anomaly
mp.mp.dps = 30
def action(r, En, L):
    a = -1/(2*En)
    e = mp.sqrt(1+2*En*L*L)
    r1, r2 = a*(1-e), a*(1+e)
    return mp.quad(lambda s: mp.sqrt(-2*En*s*(r2-r1-s))/(r1+s), [0, r-r1])
En, L, h = mp.mpf(-1)/40, mp.mpf(3), mp.mpf('1e-8')
a, e = -1/(2*En), mp.sqrt(1+2*En*L*L)
for r in (mp.mpf(8), mp.mpf(20), mp.mpf(31)):
    ecc = mp.acos((1-r/a)/e)
    tt, th = (ecc-e*mp.sin(ecc))*a**1.5, mp.acos((L*L/r-1)/e)
    assert abs((action(r, En+h, L)-action(r, En-h, L))/(2*h)/tt-1) < 1e-8
    assert abs((action(r, En, L+h)-action(r, En, L-h))/(2*h)/(-th)-1) < 1e-8

# k = 0 is exact
for n in range(2, 10):
    for l in range(1, n):
        assert abs(R(n, l, n, l-1)-Rcl(n, l, n, l-1)) < 1e-9

# n^-2 convergence at L = N/2
for k in (1, 2):
    for name, (dl, dlp) in (('co', (1, 0)), ('counter', (0, 1))):
        er = [Rcl(N, N//2-dl, N+k, N//2-dlp)/R(N, N//2-dl, N+k, N//2-dlp)-1 for N in (10, 20, 40)]
        assert abs(er[2]) < 5e-3 and 3 < er[1]/er[2] < 5
        print(f"rel. error k={k} {name}, n=10,20,40: {er[0]:.2e} {er[1]:.2e} {er[2]:.2e}")

# exact scan of the rule for radial integrals
cnt = 0
for n in range(2, 13):
    for m in range(1, 13):
        for l in range(1, n):
            if m != n and l+1 < m:
                s = 1 if m > n else -1
                assert abs(R(n, l, m, l+s)) > abs(R(n, l, m, l-s))
                cnt += 1
print(f"rule for |R| holds in all {cnt} two-channel cases with n,n' <= 12")

# Laguerre-basis diagonalization
x, w = roots_laguerre(60)
lam, NB = 0.25, 36
rr = x/(2*lam)
en, wf = {}, {}
for l in range(5):
    B, D = [], []
    for j in range(NB):
        nr = np.sqrt(w)*np.exp(.5*(gammaln(j+1)-gammaln(j+2*l+3)))
        Lj = eval_genlaguerre(j, 2*l+2, x)
        dL = -eval_genlaguerre(j-1, 2*l+3, x) if j > 0 else 0*x
        B.append(nr*x**(l+1)*Lj)
        D.append(nr*((l+1)*x**l*Lj-.5*x**(l+1)*Lj+x**(l+1)*dL))
    B, D = np.array(B), np.array(D)
    assert np.abs(B@B.T-np.eye(NB)).max() < 1e-8
    H = .5*(2*lam)**2*D@D.T+(B*(l*(l+1)/(2*rr**2)-1/rr))@B.T
    ev, U = np.linalg.eigh(H)
    psi = U.T@B
    en[l], wf[l] = ev, psi*np.sign(psi[:, :1])
for l in (1, 2, 3):
    for lp in (l-1, l+1):
        for m in range(lp+1, 7):
            assert abs(en[lp][m-lp-1]-E(m)) < 1e-8
            assert abs(np.sum(wf[l][3-l]*rr*wf[lp][m-lp-1])-R(4, l, m, lp)) < 1e-5

print("transition: nc, L, e, R exact, R classical (bohr)")
for l in (1, 2, 3):
    for m in (1, 2, 3, 5):
        for lp in (l-1, l+1):
            if lp < m:
                nc, L, e = orbit(4, l, m, lp)
                q, cl = R(4, l, m, lp), Rcl(4, l, m, lp)
                assert abs(cl/q-1) < (0.08 if abs(m-4) == 1 else 0.3)
                print(f" 4{SP[l]}-{m}{SP[lp]}: {nc:.4f} {L} {e:.4f} {q:.4f} {cl:.4f}")
print("emission: w (hartree), A (a.u.), A (1/s)")
for l in (1, 2, 3):
    tot = 0.0
    for m in (1, 2, 3):
        for lp in (l-1, l+1):
            if lp < m:
                rate = A(4, l, m, lp)
                tot += rate
                print(f" 4{SP[l]}->{m}{SP[lp]}: {E(4)-E(m):.6f} {rate:.4e} {rate/t_au:.4e}")
    print(f" lifetime 4{SP[l]} = {1/tot:.4e} a.u. = {t_au/tot*1e9:.3f} ns")
    if l == 1:
        br = A(4, 1, 3, 2)/tot
print(f"4p: R^2 3s/3d = {(R(4,1,3,0)/R(4,1,3,2))**2:.2f} (classical {(Rcl(4,1,3,0)/Rcl(4,1,3,2))**2:.2f}), "
      f"A 3s/3d = {A(4,1,3,0)/A(4,1,3,2):.3f}, 3d branch = {100*br:.3f} %")
print("absorption: dE (hartree), f(l+1), f(l-1), f ratio, R^2 ratio exact, classical")
for l in (1, 2, 3):
    for m in (5, 6):
        fu, fd = f(4, l, m, l+1), f(4, l, m, l-1)
        rq, rc = (R(4, l, m, l+1)/R(4, l, m, l-1))**2, (Rcl(4, l, m, l+1)/Rcl(4, l, m, l-1))**2
        assert fu > fd and abs(rc/rq-1) < 0.3
        print(f" 4{SP[l]}->n'={m}: {E(m)-E(4):.6f} {fu:.5f} {fd:.5f} {fu/fd:.1f} {rq:.2f} {rc:.2f}")
print("sum dE R^2 (l+1, l-1; a.u.); total upward f incl. continuum (l+1, l-1, ratio)")
for l in (1, 2, 3):
    out = {}
    for lp, exact in ((l+1, l+1.5), (l-1, -(l-.5))):
        me = wf[lp]@(rr*wf[l][3-l])
        dE = en[lp]-en[l][3-l]
        assert abs(np.sum(dE*me**2)-exact) < 1e-6
        out[lp] = (np.sum(dE*me**2), 2/3*g(l, lp)*np.sum((dE*me**2)[dE > 1e-8]))
    assert out[l+1][1] > out[l-1][1]
    print(f" 4{SP[l]}: {out[l+1][0]:.4f} {out[l-1][0]:.4f}; {out[l+1][1]:.5f} {out[l-1][1]:.5f} "
          f"{out[l+1][1]/out[l-1][1]:.1f}")

# reversal of the rule for rates into the adjacent shell
ratio = {n: A(n, 1, n-1, 0)/A(n, 1, n-1, 2) for n in range(4, 31)}
assert all(ratio[n+1] < ratio[n] for n in range(4, 30)) and 0.5 < ratio[30] < 1 < ratio[4]
nq = min(n for n in ratio if ratio[n] < 1)
ncl = min(n for n in ratio if Rcl(n, 1, n-1, 0)**2 < 2*Rcl(n, 1, n-1, 2)**2)
assert abs(nq-ncl) <= 1
ts = sum(A(nq, 1, m, 0) for m in range(1, nq))
td = sum(A(nq, 1, m, 2) for m in range(3, nq))
assert ts > td
print(f"A(np->(n-1)s)/A(np->(n-1)d) < 1 first at n = {nq} (classical {ncl})")
print(f" ratio n={nq-1}: {ratio[nq-1]:.4f}, n={nq}: {ratio[nq]:.4f}, n=30: {ratio[30]:.4f}")
print(f" {nq}p total rate to s / total rate to d = {ts/td:.1f}")
print("all assertions hold")
```

Printed output:

```
alpha = 7.297352564e-03; atomic unit of time = 2.418884e-17 s
model orbit e = 0.7, eta = 0.71414, c_0 = -1.0500 a
 k=1: c_k = 0.74685 a, c_-k = 0.07556 a, ratio^2 = 97.7
 k=2: c_k = 0.22864 a, c_-k = 0.01709 a, ratio^2 = 179.0
 k=3: c_k = 0.10510 a, c_-k = 0.00629 a, ratio^2 = 279.1
 sum k(c_k^2 - c_-k^2) = 0.71414 a^2
2J1(1)/J1'(1) = 2.7068; ln[R(40s,41p)/R(40p,41s)] = 0.06685, small-eta law 0.06684
rel. error k=1 co, n=10,20,40: 2.13e-03 5.58e-04 1.43e-04
rel. error k=1 counter, n=10,20,40: 3.78e-03 1.02e-03 2.65e-04
rel. error k=2 co, n=10,20,40: 5.05e-03 1.34e-03 3.45e-04
rel. error k=2 counter, n=10,20,40: 1.02e-02 2.93e-03 7.91e-04
rule for |R| holds in all 385 two-channel cases with n,n' <= 12
transition: nc, L, e, R exact, R classical (bohr)
 4p-1s: 1.8566 1 0.8426 0.3046 0.3774
 4p-2s: 2.7734 1 0.9327 1.2823 1.3889
 4p-3s: 3.4522 1 0.9571 5.4693 5.5745
 4p-3d: 3.4522 2 0.8151 1.3023 1.3681
 4p-5s: 4.4629 1 0.9746 4.6003 4.6624
 4p-5d: 4.4629 2 0.8940 11.0389 11.1677
 4d-2p: 2.7734 2 0.6928 1.7097 1.7587
 4d-3p: 3.4522 2 0.8151 7.5654 7.7148
 4d-5p: 4.4629 2 0.8940 3.0453 3.1043
 4d-5f: 4.4629 3 0.7404 14.0653 14.2344
 4f-3d: 3.4522 3 0.4948 10.2303 10.4425
 4f-5d: 4.4629 3 0.7404 1.6613 1.7423
 4f-5g: 4.4629 4 0.4435 17.7206 17.9423
emission: w (hartree), A (a.u.), A (1/s)
 4p->1s: 0.468750 1.6503e-09 6.8224e+07
 4p->2s: 0.093750 2.3399e-10 9.6733e+06
 4p->3s: 0.024306 7.4182e-11 3.0668e+06
 4p->3d: 0.024306 8.4111e-12 3.4773e+05
 lifetime 4p = 5.0843e+08 a.u. = 12.298 ns
 4d->2p: 0.093750 4.9917e-10 2.0636e+07
 4d->3p: 0.024306 1.7032e-10 7.0414e+06
 lifetime 4d = 1.4937e+09 a.u. = 36.130 ns
 4f->3d: 0.024306 3.3370e-10 1.3795e+07
 lifetime 4f = 2.9967e+09 a.u. = 72.488 ns
4p: R^2 3s/3d = 17.64 (classical 16.60), A 3s/3d = 8.820, 3d branch = 0.428 %
absorption: dE (hartree), f(l+1), f(l-1), f ratio, R^2 ratio exact, classical
 4p->n'=5: 0.011250 0.60929 0.05291 11.5 5.76 5.74
 4p->n'=6: 0.017361 0.14846 0.01234 12.0 6.02 5.92
 4d->n'=5: 0.011250 0.89025 0.02782 32.0 21.33 21.03
 4d->n'=6: 0.017361 0.18615 0.00584 31.9 21.26 20.10
 4f->n'=5: 0.011250 1.34580 0.00887 151.7 113.78 106.04
 4f->n'=6: 0.017361 0.18235 0.00158 115.2 86.40 68.91
sum dE R^2 (l+1, l-1; a.u.); total upward f incl. continuum (l+1, l-1, ratio)
 4p: 2.5000 -0.5000; 1.12943 0.09438 12.0
 4d: 3.5000 -1.5000; 1.40000 0.04405 31.8
 4f: 4.5000 -2.5000; 1.71429 0.01251 137.0
A(np->(n-1)s)/A(np->(n-1)d) < 1 first at n = 13 (classical 13)
 ratio n=12: 1.0383, n=13: 0.9771, n=30: 0.6605
 13p total rate to s / total rate to d = 50.1
all assertions hold
```
